# Onsager escape of a photogenerated pair in a low-k dielectric

## Problem

Vacuum-ultraviolet light from a processing plasma can separate electrons from holes in an interlayer dielectric. A pair that recombines leaves no charge behind. A pair that escapes its mutual attraction supplies two free carriers, which can charge the film.

Take a uniform dielectric with relative permittivity $k=2.5$ at $T=300$ K. An electron and a hole, with charges $-e$ and $+e$, have come to thermal energy at a distance $r_0=5$ nm from each other. Both then diffuse, and they recombine as soon as they touch. Show that they escape each other with a probability near 1.2 percent.

Assume that:

- the medium is infinite, isotropic and free of other charges, with no applied field;
- the diffusivities $D_e$ and $D_h$ are constant, and each mobility follows from the Einstein relation;
- contact means a separation $a$ that is much smaller than both $r_0$ and the distance at which the attraction equals $k_BT$.

The probability sought is per separated pair. It is not a yield per absorbed photon, since a photon need not produce a pair 5 nm apart.

## Hints

1. Follow the separation vector $\mathbf r=\mathbf r_e-\mathbf r_h$. What are its drift and its diffusivity?
2. Let $P(\mathbf r)$ be the escape probability of a pair that now has separation $\mathbf r$. After a short time $dt$ the pair has a new separation, and the average of $P$ over the new separations must equal the old $P$. This gives a differential equation.
3. Without an applied field, $P$ depends on $r$ alone. Look for a factor that turns the equation into a total derivative.
4. Place a collecting sphere at a large radius $R$, impose one condition there and one at contact, and let $R$ grow at the end.

## Solution

### From two particles to one

The energy of the pair, divided by $k_BT$, is

$$u(r)=-\frac{r_c}{r},\qquad r_c=\frac{e^2}{4\pi\varepsilon_0 k\,k_BT}.$$

The length $r_c$ is the Onsager radius, at which the attraction energy equals $k_BT$ in size. The force on the electron is $\mathbf F=-k_BT\,\nabla u$, which points toward the hole because $\nabla u=(r_c/r^2)\hat{\mathbf r}$. The force on the hole is $-\mathbf F$.

By the Einstein relation the drift velocity of a carrier is its diffusivity times force over $k_BT$. In a time $dt$,

$$d\mathbf r_e=-D_e\nabla u\,dt+\text{noise},\qquad d\mathbf r_h=+D_h\nabla u\,dt+\text{noise}.$$

The noises are independent, with zero mean and variances $2D_e\,dt$ and $2D_h\,dt$ per Cartesian component. On subtraction the drifts add because the forces are opposite, and the variances add because the noises are independent:

$$\langle dr_i\rangle=-D\,\partial_iu\,dt,\qquad \langle dr_i\,dr_j\rangle=2D\,\delta_{ij}\,dt,\qquad D=D_e+D_h.$$

The separation therefore moves like one particle of diffusivity $D$ attracted to a fixed centre.

### The equation for the escape probability

Expand the average of $P$ after the time $dt$:

$$P(\mathbf r)=\langle P(\mathbf r+d\mathbf r)\rangle
=P+\sum_i\langle dr_i\rangle\,\partial_iP+\tfrac12\sum_{ij}\langle dr_i\,dr_j\rangle\,\partial_i\partial_jP+\dots$$

The omitted terms are of higher order than $dt$. Insert the averages, cancel $P$ and divide by $D\,dt$:

$$\nabla^2P-\nabla u\cdot\nabla P=0. \tag{1}$$

The diffusivity has dropped out. It sets how long the pair takes to meet its fate, but not the odds. In particular, if the hole is held in a trap while the electron stays mobile, then $D=D_e$ and $P$ is unchanged.

### Solving it

For $P=P(r)$ we have $\nabla^2P=P''+2P'/r$ and $\nabla u\cdot\nabla P=r_cP'/r^2$, so

$$P''+\frac2rP'-\frac{r_c}{r^2}P'=0.$$

Multiply by $r^2e^{r_c/r}$. Since $(e^{r_c/r})'=-(r_c/r^2)e^{r_c/r}$, the left side becomes a total derivative:

$$\left(r^2e^{r_c/r}P'\right)'=0\quad\Rightarrow\quad P'=\frac{C}{r^2}\,e^{-r_c/r}.$$

Because $(e^{-r_c/r})'=(r_c/r^2)e^{-r_c/r}$, a second integration gives

$$P(r)=A+B\,e^{-r_c/r},\qquad B=C/r_c.$$

Contact means recombination, so $P(a)=0$ and $A=-Be^{-r_c/a}$. Arrival at the outer sphere counts as escape, so $P(R)=1$ and $B=1/(e^{-r_c/R}-e^{-r_c/a})$. Hence

$$P(r_0)=\frac{e^{-r_c/r_0}-e^{-r_c/a}}{e^{-r_c/R}-e^{-r_c/a}}. \tag{2}$$

Now let $R\to\infty$, so that $e^{-r_c/R}\to1$. Then let $a$ become small, so that $e^{-r_c/a}\to0$:

$$\boxed{P=e^{-r_c/r_0}} \tag{3}$$

### Numbers

With $e^2/(4\pi\varepsilon_0)=1.43996$ eV nm and $k_BT=0.025852$ eV,

$$r_c=\frac{1.43996}{2.5\times0.025852}\ \text{nm}=22.28\ \text{nm},\qquad \frac{r_c}{r_0}=\frac{22.28}{5}=4.456,$$

$$P=e^{-4.456}=0.0116.$$

This is 1.16 percent, or 1.2 percent to two figures: about one pair in 86 escapes.

### What the result means

The exponent is the binding energy at the starting distance, 0.115 eV, divided by $k_BT$. Formula (3) thus looks like a Boltzmann factor, but no equilibrium between bound and free pairs was assumed. The exponential came from a competition between two exits, contact and infinity.

Two limits help to place the number. A pair created at $r_0=r_c$ escapes with probability $e^{-1}$, or 37 percent, so the Onsager radius is not a sharp border. If instead the attraction is switched off at fixed $a$, then $r_c\to0$, and expanding the exponentials in (2) with $R=\infty$ gives

$$P\to\frac{r_c/a-r_c/r_0}{r_c/a}=1-\frac a{r_0}.$$

This is the escape probability of neutral particles. It does depend on the contact distance, whereas (3) does not, because (3) requires $a\ll r_c$. For $a=0.5$ nm the neglected term $e^{-r_c/a}$ is below $10^{-19}$. Even $a=2$ nm, a crude stand-in for recombination by tunnelling across a short gap, gives $P=0.01159$ instead of 0.01161. A pair that has come so close would almost surely have recombined anyway.

The starting distance matters far more. From (3),

$$\frac{d\ln P}{dr_0}=\frac{r_c}{r_0^2}=0.89\ \text{per nm},$$

so to first order an error of 0.5 nm in $r_0$ changes $P$ by about 45 percent of its value. A spread of distances also shifts the mean. Averaging (3) numerically over a Gaussian weight centred at 5 nm, with standard deviation 1 nm and cut off at 0.01 and 12 nm, gives $P=0.0140$. The rise comes from the curvature

$$\frac{d^2}{dr^2}e^{-r_c/r}=\left(\frac{r_c^2}{r^4}-\frac{2r_c}{r^3}\right)e^{-r_c/r},$$

which is positive for $r<r_c/2=11.1$ nm: longer distances gain more than shorter ones lose.

In (3), permittivity and temperature enter through $r_c$, that is, through the product of the permittivity $k$ and $T$. With the other inputs held fixed, $k=2.0$ gives 0.38 percent, $k=4.0$ gives 6.2 percent, and $T=373$ K gives 2.8 percent. The figure of 1.2 percent is therefore a statement about the stated inputs, and these changes in permittivity and temperature move it by factors of about two to five.

## Variation 1: a weak field and the onset of charging

**Question.** A weak uniform field $E$ is applied, and the pairs are created with random directions. By what fraction does the mean escape probability rise? How many separated pairs per unit area could charge a thick, initially neutral film until its largest field reaches the value for a 10 percent rise?

**Solution.** The field pushes the two carriers in opposite directions. Choose $z$ along the resulting drift of $\mathbf r$, which is opposite to the field, and define $f=eE/(k_BT)$. Then $u=-r_c/r-fz$, and (1) becomes

$$\nabla^2P-\frac{r_c}{r^2}\frac{\partial P}{\partial r}+f\frac{\partial P}{\partial z}=0. \tag{4}$$

Suppose $fr_c\ll1$. Even a weak field wins over the attraction at large distance, so the far and near regions are treated separately and then joined.

*Far region, $r\gg r_c$.* Drop the Coulomb term and write $1-P=e^{-fz/2}g$. The terms in $\partial g/\partial z$ cancel, and the terms in $g$ add to $f^2/4-f^2/2=-f^2/4$. Thus $\nabla^2g=(f^2/4)g$, whose isotropic decaying solution is $g=A'e^{-fr/2}/r$. At leading order the capturing centre acts as such a point source, so

$$1-P=\frac{A'}{r}\,e^{-f(r+z)/2}.$$

For $r_c\ll r\ll1/f$ this must agree with the zero-field form $1-e^{-r_c/r}\approx r_c/r$, so $A'=r_c$. Expanding the exponential to first order in $f$ gives

$$P\approx1-\frac{r_c}{r}+\frac{fr_c}{2}(1+\cos\theta). \tag{5}$$

*Near region, $r\ll1/f$.* Write $P=e^{-r_c/r}+fP_1$. The first-order part of (4) is

$$\nabla^2P_1-\frac{r_c}{r^2}\frac{\partial P_1}{\partial r}=-\cos\theta\,\frac{d}{dr}e^{-r_c/r}.$$

The right side averages to zero over directions. The directional average of $P_1$ therefore obeys the zero-field equation and vanishes at contact, so it is a constant times $e^{-r_c/r}$. By (5) it tends to $r_c/2$ at large $r$, which fixes the constant. Hence

$$\langle P\rangle\approx e^{-r_c/r_0}\left(1+\frac{eE\,r_c}{2k_BT}\right). \tag{6}$$

A 10 percent rise needs

$$E=\frac{0.2\,k_BT}{e\,r_c}=\frac{0.2\times0.025852}{22.28}\ \text{V/nm}=2.32\times10^{-4}\ \text{V/nm}=0.0023\ \text{MV/cm}.$$

At this field $1/f=111$ nm, and the derivation lets the pair separate well beyond that distance. The estimate therefore holds only for pairs much farther than this from any collecting face. In a film about 100 nm thick the faces collect carriers first, and (6) does not give the rise at so weak a field.

For the charging of a thick film, let $N$ separated pairs per unit area be created far from both faces, of which $NP$ escape. This is an idealization: vacuum-ultraviolet light is strongly absorbed and creates many of its pairs near the exposed face, where (3) and (6) do not apply. The largest field arises if every escaped electron leaves the film, every escaped hole stays, and all field lines of the holes run to one electrode. Gauss's law then gives $E=eNP/(\varepsilon_0k)$.

For $N=10^{13}$ cm$^{-2}$ the escaped charge of each sign is

$$eNP=1.602\times10^{-19}\times10^{13}\times0.01161\ \text{C/cm}^2=0.0186\ \mu\text{C/cm}^2,$$

and the corresponding field is 0.084 MV/cm, far above the 10 percent threshold. Scaling down in proportion, the largest field reaches the threshold at

$$N=10^{13}\times\frac{0.00232}{0.0840}\ \text{cm}^{-2}=2.8\times10^{11}\ \text{cm}^{-2}.$$

With holes spread through the film, the field is weaker away from that electrode, and so is its effect on $P$. Both estimates keep $P$ at its zero-field value. Up to the threshold this is wrong by at most about 10 percent. At the larger dose the growing field would itself raise $P$, about eightfold at 0.1 MV/cm (Variation 2), so 0.084 MV/cm serves only as a step in the scaling. It is neither an estimate of nor a limit on what a self-consistent calculation would give. In the other direction, holes that leave or are neutralized reduce the field.

## Variation 2: a field stronger than the attraction

**Question.** What is the mean escape probability at 1 MV/cm, when drift dominates diffusion?

**Solution.** Without diffusion, $\mathbf r$ follows the lines of $\mathbf v=f\hat{\mathbf z}-(r_c/r^2)\hat{\mathbf r}$. Some lines end at the origin and the rest run off to $z\to+\infty$. To find the border between them, compute the flux of $\mathbf v$ through the part of a sphere of radius $r$ that lies within the angle $\theta$ of the $+z$ axis:

$$\Phi=\int_0^\theta\left(f\cos\theta'-\frac{r_c}{r^2}\right)2\pi r^2\sin\theta'\,d\theta'
=\pi fr^2\sin^2\theta-2\pi r_c(1-\cos\theta).$$

Away from the origin $\mathbf v$ has no divergence, so $\Phi$ is constant along each line. The border passes through the point on the $+z$ axis where $\mathbf v=0$, and on that axis $\Phi=0$. Setting $\Phi=0$, using $\sin^2\theta=(1-\cos\theta)(1+\cos\theta)$ and dividing by $\pi(1-\cos\theta)$, we find

$$fr^2(1+\cos\theta)=2r_c.$$

Starting points with a smaller left side lie on the origin's side of the border and are captured. For random directions $1+\cos\theta$ is uniformly distributed between 0 and 2, so the captured fraction is $r_c/(fr_0^2)$, provided this is below 1. Therefore

$$\langle P\rangle\approx1-\frac{r_c}{fr_0^2}=1-\frac{E_0}{E},\qquad E_0=\frac{e}{4\pi\varepsilon_0k\,r_0^2}. \tag{7}$$

Here $E_0$ is the field of one charge at the place of the other, 0.230 MV/cm in this example. At 1 MV/cm the result is $1-0.230=0.77$.

Between the weak and strong limits, we solve (4) numerically. Put $1-P=e^{u/2}\chi$. The terms in $\nabla\chi$ cancel for any $u$, and the term $\tfrac12(\nabla^2u)\chi$ vanishes because $\nabla^2u=0$ away from the origin, so

$$\nabla^2\chi=\frac{|\nabla u|^2}{4}\chi=\left(\frac{r_c^2}{4r^4}+\frac{f^2}{4}-\frac{fr_c\cos\theta}{2r^2}\right)\chi.$$

The angle-dependent term varies as $1/r^2$, like the angular part of the Laplacian, so the equation separates. The angular part was diagonalized in 40 Legendre polynomials. Each radial equation was integrated inward along its decaying solution, with $P=0$ at $a=0.5$ nm. For $r_0=5$ nm, $k=2.5$ and 300 K, the mean escape probabilities are:

| Field (MV/cm) | Numerical | Weak-field law (6) |
|---|---|---|
| 0.01 | 0.0170 | 0.0166 |
| 0.1 | 0.096 | 0.062 |
| 1 | 0.770 | 0.512 |

At 0.01 MV/cm, where $fr_c=0.86$ is no longer small, the weak-field law still gives $P$ within about 2 percent (a rise of 43 percent against 46). At the two higher fields it is far too low. At 1 MV/cm the drift result (7) agrees with the numerical value to three figures. At 0.1 MV/cm the field is below $E_0$, so drift alone would return every pair to contact. The 9.6 percent that escape there do so with the help of diffusion.

**The model beside a real film.** A permittivity of 2.5 and a thickness of about 100 nm are rough typical values for a porous SiCOH interlayer film. The 5 nm separation is an assumed input, and real pairs will have a distribution of distances. Of the departures sized here, a field moves the result furthest: from 1.2 percent to 77 percent at 1 MV/cm, with all else held fixed. These are values of the model, which treats the carriers as thermal and so needs their steps to be shorter than $k_BT/(eE)$: 1.1 nm in the pair's own field at 5 nm, and 0.26 nm at 1 MV/cm. In a real film an applied field also acts while the carriers lose their excess energy, which changes the starting distances and directions. A collecting sphere at $R=100$ nm matters less: (2) then gives 1.45 percent. In a film 100 nm thick, however, no pair is more than 50 nm from a face. If the faces collect carriers, they raise the escape probability further, most of all for pairs created close to a face. Image charges, which are also left out here, change it too. Pores make the permittivity uneven on the scale of nanometres, and the values found for $k=2.0$ and $4.0$ show how sensitive the result is to the effective value. Finally, pairs must be far apart to count as isolated: one pair per volume $r_c^3$ is $9\times10^{16}$ cm$^{-3}$, and the density present at any one time should be well below this. The 1.2 percent thus applies to sparse pairs in an unbiased, uncharged dielectric, at distances from its faces much larger than $r_c$. A film 100 nm thick does not meet the last condition: even its middle is only 50 nm, or $2.2\,r_c$, from each face.
